# Deuteron electric polarizability and the deuterium 1S shift: a numerical check

```python
"""Zero-range deuteron polarizability and the deuterium 1S shift.

Results under test (atomic units, c = 1/fine-structure constant):
  alpha_E = f^2 mu / (4 kappa^4 (1 - kappa rho))
  shift   = -5 c |psi(0)|^2 alpha_E [ln(8 B/c^2) + 1/20],  B >> c^2
mu: proton-neutron reduced mass; f: neutron mass fraction;
B: binding energy; kappa = sqrt(2 mu B); rho: effective range at the pole;
|psi(0)|^2: electron density at the nucleus in the 1S state.
Dimensionless nuclear tests use kappa = 1; electron-loop tests use
electron mass = hbar = c = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solveh_banded
from scipy.optimize import brentq


def constant(name):
    return const.physical_constants[name][0]


# Physical input, converted to atomic units for the algebra
hartree_ev = constant("Hartree energy in eV")
bohr_angstrom = constant("Bohr radius") * 1e10
c_au = 1 / const.fine_structure
u_ev = constant("atomic mass constant energy equivalent in MeV") * 1e6
electron_u = constant("electron mass in u")
proton_u = constant("proton mass in u")
neutron_u = constant("neutron mass in u")
deuteron_u = constant("deuteron mass in u")
electron_ev = electron_u * u_ev
binding_ev = (proton_u + neutron_u - deuteron_u) * u_ev
binding = binding_ev / hartree_ev
mu = proton_u * neutron_u / (proton_u + neutron_u) / electron_u
fraction = neutron_u / (proton_u + neutron_u)
kappa = np.sqrt(2 * mu * binding)
rho_angstrom = 1.75e-5  # rounded empirical input
rho = rho_angstrom / bohr_angstrom


def polarizability(effective_range):
    return fraction**2 * mu / (4 * kappa**4 * (1 - kappa * effective_range))


alpha_e = polarizability(rho)

# Polarizability from an explicit sum over free P-wave states
radius = np.linspace(0, 40, 8001)
wave_number = np.linspace(0, 30, 601)
matrix_element = np.array([
    simpson(radius * np.exp(-radius)
            * (np.sinc(x * radius / np.pi) - np.cos(x * radius)), x=radius)
    for x in wave_number])
closed_element = 2 * wave_number**2 / (1 + wave_number**2)**2
assert np.max(np.abs(matrix_element - closed_element)) < 1e-6
state_sum = simpson(matrix_element**2 / (1 + wave_number**2), x=wave_number)
norm_squared = 2 * kappa / (1 - kappa * rho)
alpha_sum = (2 * fraction**2 / 3 * (2 / np.pi) * norm_squared
             * 2 * mu * state_sum / kappa**5)
assert abs(alpha_sum / alpha_e - 1) < 1e-5


# Square well with the same kappa*rho: normalization and finite-range error
def well_momentum(width):
    return brentq(lambda q: q * np.cos(q * width) + np.sin(q * width),
                  np.pi / (2 * width), np.pi / width)


def well_range(width):
    depth = well_momentum(width)**2 + 1

    def k_cot_delta(k_squared):
        decay = np.sqrt(-k_squared)
        inside = np.sqrt(depth + k_squared)
        log_derivative = inside / np.tan(inside * width)
        outside = decay / np.tanh(decay * width)
        return ((log_derivative * outside + k_squared)
                / (outside - log_derivative))
    step = 1e-4
    return (k_cot_delta(-1 + step) - k_cot_delta(-1 - step)) / step


width = brentq(lambda w: well_range(w) - kappa * rho, 0.2, 0.9)
q_inside = well_momentum(width)


def well_wave(r):
    inner = np.exp(-width) * np.sin(q_inside * r) / np.sin(q_inside * width)
    return np.where(r < width, inner, np.exp(-r))


inner_norm = quad(lambda r: float(well_wave(r))**2, 0, width)[0]
outer_norm = quad(lambda r: np.exp(-2 * r), width, np.inf)[0]
well_norm = inner_norm + outer_norm
assert abs(1 / well_norm / (2 / (1 - kappa * rho)) - 1) < 1e-6

spacing = 25 / 20000
grid = spacing * np.arange(1, 20000)
bands = np.zeros((2, grid.size))
bands[0, 1:] = -1 / spacing**2
bands[1] = 2 / spacing**2 + 2 / grid**2 + 1


def dipole_response(wave):
    source = grid * wave
    return spacing * np.dot(source, solveh_banded(bands, source))


zero_range_response = dipole_response(np.exp(-grid))
alpha_difference = (2 * fraction**2 / 3 * norm_squared * 2 * mu
                    * zero_range_response / kappa**5)
assert abs(alpha_difference / alpha_e - 1) < 1e-4
well_ratio = (dipole_response(well_wave(grid)) / well_norm
              / (zero_range_response * 2 / (1 - kappa * rho)))
assert abs(well_ratio - 1) < 0.02


# Electron-loop kernel from Dirac matrices in Feynman gauge
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
gamma = [np.diag([1, 1, -1, -1]).astype(complex)]
gamma += [np.kron(np.array([[0, 1], [-1, 0]]), s) for s in pauli]


def slash(vector):
    return vector[0] * gamma[0] - sum(vector[i] * gamma[i] for i in (1, 2, 3))


def loop_kernel(nu, k):
    q_squared = nu**2 + k**2
    return (4 * (1 + 2 * nu**4 / q_squared**2)
            / (q_squared**2 + 4 * nu**2))


rest = np.array([1, 0, 0, 0], complex)
for nu, k_vector in [(0.3, (0.7, -0.2, 0.5)), (2.1, (0.4, 1.3, -0.8))]:
    photon = np.array([1j * nu, *k_vector])
    photon_squared = photon[0]**2 - np.sum(photon[1:]**2)
    amplitude = 0
    for axis in range(3):
        current = np.zeros(4, complex)
        current[0] = k_vector[axis]
        current[axis + 1] = 1j * nu
        for sign in (1, -1):
            electron = rest - sign * photon
            numerator = slash(current) @ (slash(electron) + np.eye(4))
            numerator = numerator @ slash(current)
            denominator = photon_squared - 2 * sign * photon[0]
            amplitude += numerator[0, 0] / denominator
    amplitude /= photon_squared**2
    expected = -loop_kernel(nu, np.linalg.norm(k_vector))
    assert abs(amplitude / expected - 1) < 1e-11


# One nuclear level: energy is measured in electron rest energies
def level_log(energy, transverse=True):
    def integrand(theta):
        cosine_squared = np.cos(theta)**2
        weight = 1 + 2 * cosine_squared**2 * transverse
        return (np.sin(theta)**2 * weight
                * np.log(energy / (2 * cosine_squared))
                / (1 - 4 * cosine_squared**2 / energy**2))
    return 16 / (5 * np.pi) * quad(integrand, 0, np.pi / 2)[0]


# Coulomb part from positive- and negative-energy electron states
def coulomb_states(k, energy):
    e = np.sqrt(1 + k**2)
    positive = (e + 1) / (2 * e * (energy + e - 1))
    negative = (e - 1) / (2 * e * (energy + e + 1))
    return positive - negative


for energy in (5.0, 20.0):
    state_result = 4 * energy / 5 * quad(
        coulomb_states, 0, np.inf, args=(energy,), limit=200)[0]
    assert abs(state_result / level_log(energy, False) - 1) < 1e-6

# Complete loop from two-dimensional quadrature in logarithmic variables
step = 0.1
nu_grid = np.exp(np.arange(-45, 16, step))[:, None]
k_grid = np.exp(np.arange(-28, 32, step))[None, :]
for energy in (5.0, 20.0):
    integrand = (nu_grid * k_grid**3 * loop_kernel(nu_grid, k_grid) / 4
                 * energy**2 / (energy**2 + nu_grid**2))
    plane_result = 16 / (5 * np.pi) * step**2 * np.sum(integrand)
    assert abs(plane_result / level_log(energy) - 1) < 1e-6
assert abs(level_log(1e4) - np.log(2e4) - 19 / 30) < 1e-6


# Average over the polarizability spectrum, with k/kappa = tan(t)
def spectral_average(function):
    def weight(t):
        return (np.sin(t) * np.cos(t))**4
    top = quad(lambda t: weight(t) * function(1 / np.cos(t)**2),
               0, np.pi / 2)[0]
    return top / quad(weight, 0, np.pi / 2)[0]


mean_log = spectral_average(np.log)
assert abs(mean_log - (2 * np.log(2) - 7 / 12)) < 1e-8
large_ratio = 1000.0
large_average = spectral_average(lambda x: level_log(large_ratio * x))
assert abs(large_average - np.log(8 * large_ratio) - 1 / 20) < 1e-5

ratio = binding_ev / electron_ev
closed_bracket = np.log(8 * ratio) + 1 / 20
full_bracket = spectral_average(lambda x: level_log(ratio * x))
coulomb_bracket = spectral_average(lambda x: level_log(ratio * x, False))
assert abs(closed_bracket / full_bracket - 1) < 0.03

# Deuterium 1S result
atomic_mass = deuteron_u / (deuteron_u + electron_u)
density = atomic_mass**3 / np.pi
scale_ev = 5 * c_au * density * alpha_e * hartree_ev
closed_shift = -scale_ev * closed_bracket
full_shift = -scale_ev * full_bracket
planck_ev = const.h / const.e
volume = bohr_angstrom**3

print(f"Electron rest energy: {electron_ev:.2f} eV")
print(f"Proton rest energy: {proton_u * u_ev:.6e} eV")
print(f"Neutron rest energy: {neutron_u * u_ev:.6e} eV")
print(f"Deuteron binding energy B: {binding_ev:.5e} eV")
print(f"Hartree energy: {hartree_ev:.6f} eV")
print(f"Bohr radius: {bohr_angstrom:.8f} angstrom")
print(f"Speed of light c: {c_au:.6f} atomic units")
print(f"Nucleon reduced mass mu: {mu:.4f} electron masses")
print(f"Neutron mass fraction f: {fraction:.6f}")
print(f"kappa: {kappa / bohr_angstrom:.5e} 1/angstrom")
print(f"Effective range input rho: {rho_angstrom:.3e} angstrom")
print(f"kappa*rho: {kappa * rho:.5f}")
print(f"Normalization factor 1/(1-kappa*rho): {1/(1-kappa*rho):.5f}")
print(f"alpha_E with rho=0: {polarizability(0)*volume:.4e} angstrom^3")
print(f"alpha_E result: {alpha_e * volume:.4e} angstrom^3")
print(f"alpha_E converted: {alpha_e * volume * 1e15:.4f} fm^3")
for test_range in (1.70e-5, 1.80e-5):
    value = polarizability(test_range / bohr_angstrom) * volume
    print(f"alpha_E at rho={test_range:.2e} angstrom: {value:.4e} angstrom^3")
print(f"Square-well width: {width/kappa*bohr_angstrom:.4e} angstrom")
print(f"Square-well alpha_E / zero-range alpha_E: {well_ratio:.5f}")
print(f"Mean of ln(E/B): {mean_log:.6f}")
print(f"Logarithmic mean excitation: {binding_ev*np.exp(mean_log):.4e} eV")
print(f"B / electron rest energy: {ratio:.5f}")
print(f"Closed logarithmic bracket: {closed_bracket:.5f}")
print(f"Full logarithmic bracket: {full_bracket:.5f}")
print(f"Coulomb part of full bracket: {coulomb_bracket:.5f}")
print(f"Transverse part: {full_bracket - coulomb_bracket:.5f}")
print(f"Coulomb share: {100*coulomb_bracket/full_bracket:.2f} percent")
print(f"Full/closed bracket: {full_bracket/closed_bracket:.5f}")
print(f"1S density at nucleus: {density/volume:.5f} 1/angstrom^3")
print(f"Shift scale 5 c density alpha_E: {scale_ev:.4e} eV")
print(f"1S shift, closed formula: {closed_shift:.4e} eV")
print(f"1S shift, full electron-mass dependence: {full_shift:.4e} eV")
print(f"Full 1S shift converted: {full_shift/planck_ev/1e3:.3f} kHz")
print("success")
```

Printed output:

```
Electron rest energy: 510998.95 eV
Proton rest energy: 9.382721e+08 eV
Neutron rest energy: 9.395654e+08 eV
Deuteron binding energy B: 2.22457e+06 eV
Hartree energy: 27.211386 eV
Bohr radius: 0.52917721 angstrom
Speed of light c: 137.035999 atomic units
Nucleon reduced mass mu: 918.7086 electron masses
Neutron mass fraction f: 0.500344
kappa: 2.31606e+04 1/angstrom
Effective range input rho: 1.750e-05 angstrom
kappa*rho: 0.40531
Normalization factor 1/(1-kappa*rho): 1.68155
alpha_E with rho=0: 3.7762e-16 angstrom^3
alpha_E result: 6.3499e-16 angstrom^3
alpha_E converted: 0.6350 fm^3
alpha_E at rho=1.70e-05 angstrom: 6.2286e-16 angstrom^3
alpha_E at rho=1.80e-05 angstrom: 6.4760e-16 angstrom^3
Square-well width: 2.1457e-05 angstrom
Square-well alpha_E / zero-range alpha_E: 0.99560
Mean of ln(E/B): 0.802961
Logarithmic mean excitation: 4.9655e+06 eV
B / electron rest energy: 4.35337
Closed logarithmic bracket: 3.60039
Full logarithmic bracket: 3.62088
Coulomb part of full bracket: 3.18520
Transverse part: 0.43568
Coulomb share: 87.97 percent
Full/closed bracket: 1.00569
1S density at nucleus: 2.14631 1/angstrom^3
Shift scale 5 c density alpha_E: 2.5410e-11 eV
1S shift, closed formula: -9.1487e-11 eV
1S shift, full electron-mass dependence: -9.2008e-11 eV
Full 1S shift converted: -22.247 kHz
success
```
